# The two-level line source function and its square-root surface law: a numerical check

```python
"""Two-level line source function and its surface value.

Result under test: S = (1 - eps) Jbar + eps B, with
eps = e/(1 + e), e = (C21/A21)(1 - exp(-h nu/kT)), and S(0) = sqrt(eps) B
for a semi-infinite atmosphere with constant B, eps and line profile,
without continuum or incident light.
S: line source function; Jbar: profile-averaged mean intensity;
B: Planck function; A21, C21: spontaneous and collisional downward rates;
tau: line optical depth with the profile factor phi removed.
The transfer equation is solved ray by ray with finite differences.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, c, k
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import exp1


def planck(nu, temp):
    return 2*h*nu**3/c**2/np.expm1(h*nu/(k*temp))


def destruction_probability(nu, temp, a21, c21):
    e = c21/a21*(-np.expm1(-h*nu/(k*temp)))
    return e/(1 + e)


def populations_and_source(nu, temp, a21, c21, g1, g2, jbar):
    """Solve the rate equations, then form emissivity over opacity."""
    b21 = a21*c**2/(2*h*nu**3)
    b12 = b21*g2/g1
    c12 = c21*g2/g1*np.exp(-h*nu/(k*temp))
    matrix = np.array([[b12*jbar + c12, -(a21 + b21*jbar + c21)],
                       [1.0, 1.0]])
    n1, n2 = np.linalg.solve(matrix, [0.0, 1.0])
    return n2/n1, n2*a21/(n1*b12 - n2*b21)


# Rate equations against the source-function formula, two wavelengths.
temp, a21, c21, g1, g2 = 6000.0, 1e8, 1e4, 2, 4
wavelength, wavelength_ir = 500e-9, 20e-6
for lam in (wavelength, wavelength_ir):
    freq = c/lam
    planck_value = planck(freq, temp)
    for collision in (1e4, 1e8):
        eps_value = destruction_probability(freq, temp, a21, collision)
        for factor in (0.0, 0.01, 0.5, 1.0, 3.0):
            source = populations_and_source(
                freq, temp, a21, collision, g1, g2, factor*planck_value)[1]
            formula = ((1 - eps_value)*factor + eps_value)*planck_value
            assert abs(source/formula - 1) < 1e-9
nu = c/wavelength
b_line = planck(nu, temp)
eps_line = destruction_probability(nu, temp, a21, c21)
eps_ir = destruction_probability(c/wavelength_ir, temp, a21, c21)
eps_naive = c21/(a21 + c21)
assert eps_naive/eps_ir > 5

# Doppler kernel: normalization and agreement with direct ray integration.
x_fine = np.linspace(-8, 8, 321)
dx = x_fine[1] - x_fine[0]
phi_fine = np.exp(-x_fine**2)/np.sqrt(np.pi)
log_t = np.arange(-30, 40, 0.05)
t = np.exp(log_t)
kernel = np.array([0.5*dx*np.sum(phi_fine**2*exp1(phi_fine*ti)) for ti in t])
kernel_norm = 2*np.sum(kernel*t)*0.05
assert abs(kernel_norm - 1) < 1e-6
from_kernel = np.sum(kernel*t*np.exp(-t))*0.05
node, weight = np.polynomial.legendre.leggauss(200)
mu_fine, wmu_fine = (node + 1)/2, weight/2
# For S = exp(-tau) a ray leaves the surface with phi/(phi + mu).
ray = phi_fine[:, None]/(phi_fine[:, None] + mu_fine)
from_rays = 0.5*dx*np.sum(phi_fine*(ray @ wmu_fine))
assert abs(from_kernel/from_rays - 1) < 1e-5

# Elimination of the moment M = integral of G dS, by computer algebra.
s0, b, e, m = sp.symbols("s0 b e m", positive=True)
m_surface = sp.solve(sp.Eq(s0, (1 - e)*(b - s0/2 - m) + e*b), m)[0]
balance = ((b**2 - s0**2)/2 - (1 - e)*(s0*m + (b - s0)**2/2)
           - e*b*(b - s0))
assert sp.simplify(balance.subs(m, m_surface) - (s0**2 - e*b**2)/2) == 0

# Exponential kernel: closed solution put into its integral equation.
eps_test = 0.04
root3 = np.sqrt(3)


def closed_source(depth):
    return 1 - (1 - np.sqrt(eps_test))*np.exp(-np.sqrt(3*eps_test)*depth)


for depth in (0.0, 0.3, 2.0, 7.0):
    def integrand(s):
        return root3/2*np.exp(-root3*abs(depth - s))*closed_source(s)
    scattered = quad(integrand, 0, depth)[0] + quad(integrand, depth, np.inf)[0]
    assert abs((1 - eps_test)*scattered + eps_test
               - closed_source(depth)) < 1e-7
decay = np.sqrt(3*eps_test)
moment = quad(lambda s: (1 - 0.5*np.exp(-root3*s))
              * (1 - np.sqrt(eps_test))*decay*np.exp(-decay*s), 0, np.inf)[0]
surface = closed_source(0.0)
assert abs((1 - eps_test)*(1 - surface/2 - moment)
           + eps_test - surface) < 1e-7


def depth_grid(tau_max, points=500, scale=0.03):
    return scale*np.expm1(np.linspace(0, np.log1p(tau_max/scale), points))


def mean_intensity_operator(tau, phi, phi_weight, continuum=0.0):
    """Return L, q with Jbar = L S + q, in units where B = 1.

    Each ray has no light entering at the top and B entering at the bottom.
    The continuum has opacity 'continuum' and source function B.
    """
    n = len(tau)
    step = np.diff(tau)
    cell = np.zeros(n)
    cell[:-1] += step/2
    cell[1:] += step/2
    nodes, weights = np.polynomial.legendre.leggauss(4)
    total = np.zeros((n, n + 1))
    index = np.arange(n)
    for p, wp in zip(phi, phi_weight/np.sum(phi_weight)):
        for mu, wm in zip((nodes + 1)/2, weights/2):
            opacity = (p + continuum)/mu
            link = 1/(opacity*step)
            band = np.zeros((3, n))
            band[0, 1:] = -link
            band[2, :-1] = -link
            band[1] = opacity*cell
            band[1, :-1] += link
            band[1, 1:] += link
            band[1, 0] += 1
            band[1, -1] += 1
            rhs = np.zeros((n, n + 1))
            rhs[index, index] = p/mu*cell
            rhs[:, n] = continuum/mu*cell
            rhs[-1, n] += 1
            total += wp*wm*solve_banded((1, 1), band, rhs)
    return total[:, :n], total[:, n]


def solve_source(operator, eps):
    lam, thermal = operator
    eps = np.broadcast_to(eps, thermal.shape)
    matrix = np.eye(len(thermal)) - (1 - eps)[:, None]*lam
    return np.linalg.solve(matrix, (1 - eps)*thermal + eps)


x_doppler = np.linspace(0, 4.5, 19)
phi_doppler = np.exp(-x_doppler**2)/np.sqrt(np.pi)
w_doppler = phi_doppler.copy()
w_doppler[[0, -1]] /= 2
# The Lorentz wings are cut at x = sinh(12), about 8e4. At eps = 1e-4 this
# lowers the depth where S = B/2 by about 5 percent.
u = np.linspace(0, 12, 25)
phi_lorentz = 1/(np.pi*np.cosh(u)**2)      # frequency x = sinh(u)
w_lorentz = phi_lorentz*np.cosh(u)
w_lorentz[[0, -1]] /= 2
cases = {"coherent": (depth_grid(1e4), np.ones(1), np.ones(1)),
         "Doppler": (depth_grid(1e9), phi_doppler, w_doppler),
         "Lorentz": (depth_grid(1e12), phi_lorentz, w_lorentz)}
operators = {name: mean_intensity_operator(*case)
             for name, case in cases.items()}
surface_values, half_depth = {}, {}
for name, operator in operators.items():
    for eps in (1e-2, 1e-4):
        s = solve_source(operator, eps)
        # Tolerance covers the second-order depth discretization.
        assert abs(s[0]/np.sqrt(eps) - 1) < 5e-3, (name, eps, s[0])
        assert np.all(np.diff(s) > -1e-6) and abs(s[-1] - 1) < 1e-2
        surface_values[name, eps] = s[0]
    half_depth[name] = np.interp(0.5, s, cases[name][0])
assert 10*half_depth["coherent"] < half_depth["Doppler"]
assert 10*half_depth["Doppler"] < half_depth["Lorentz"]

# Two cases outside the assumptions; both have surface eps = 1e-4.
tau_d = cases["Doppler"][0]
eps_depth = 1e-4*(1 + 99*tau_d/(tau_d + 100))
s_variable = solve_source(operators["Doppler"], eps_depth)[0]
continuum_ratio = 1e-4
with_continuum = mean_intensity_operator(*cases["Doppler"], continuum_ratio)
s_continuum = solve_source(with_continuum, 1e-4)[0]
assert s_variable > 1.5*np.sqrt(1e-4)
assert s_continuum > 1.2*np.sqrt(1e-4)

# Worked line: transfer gives Jbar, rate equations then give populations.
s_line = solve_source(operators["Doppler"], eps_line)
lam, thermal = operators["Doppler"]
j_surface = (lam @ s_line + thermal)[0]
root = np.sqrt(eps_line)
assert abs(j_surface/(root/(1 + root)) - 1) < 6e-3
ratio_num, source_num = populations_and_source(
    nu, temp, a21, c21, g1, g2, j_surface*b_line)
assert abs(source_num/(root*b_line) - 1) < 5e-3
ratio, source = populations_and_source(
    nu, temp, a21, c21, g1, g2, root/(1 + root)*b_line)
assert abs(source/(root*b_line) - 1) < 1e-9
boltzmann = g2/g1*np.exp(-h*nu/(k*temp))
t_exc = h*nu/k/np.log(g2/g1/ratio)
assert abs(planck(nu, t_exc)/source - 1) < 1e-9

unit = "W m^-2 Hz^-1 sr^-1"
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"temperature = {temp:.0f} K")
print(f"A21 = {a21:.1e} s^-1")
print(f"C21 = {c21:.1e} s^-1")
print(f"statistical weights g1, g2 = {g1}, {g2}")
print(f"h nu/kT = {h*nu/(k*temp):.4f}")
print(f"eps = {eps_line:.4e}")
print(f"sqrt(eps) = {root:.4e}")
print(f"C21/(A21+C21) = {eps_naive:.4e}")
print(f"Planck function B = {b_line:.4e} {unit}")
print(f"surface S, formula = {root*b_line:.4e} {unit}")
print(f"surface S, transfer and rates = {source_num:.4e} {unit}")
print(f"surface Jbar, formula = {root/(1+root)*b_line:.4e} {unit}")
print(f"surface Jbar, transfer = {j_surface*b_line:.4e} {unit}")
print(f"surface n2/n1, formula = {ratio:.4e}")
print(f"surface n2/n1, transfer and rates = {ratio_num:.4e}")
print(f"Boltzmann n2/n1 = {boltzmann:.4e}")
print(f"surface ratio / Boltzmann ratio = {ratio/boltzmann:.4e}")
print(f"surface excitation temperature = {t_exc:.1f} K")
print(f"infrared wavelength = {wavelength_ir*1e6:.0f} micrometre")
print(f"infrared h nu/kT = {h*c/wavelength_ir/(k*temp):.4f}")
print(f"infrared eps, same A21 and C21 = {eps_ir:.4e}")
print(f"Doppler kernel integral = {kernel_norm:.7f}")
print(f"Jbar(0) for S=exp(-tau), kernel = {from_kernel:.7f}")
print(f"Jbar(0) for S=exp(-tau), rays = {from_rays:.7f}")
for (name, eps), value in surface_values.items():
    print(f"{name}, eps={eps:.0e}: S(0)/B = {value:.6f},"
          f" sqrt(eps) = {np.sqrt(eps):.6f}")
for name, value in half_depth.items():
    print(f"{name}, eps=1e-04: tau where S=B/2 on this grid = {value:.3e}")
print(f"variable eps: surface = {eps_depth[0]:.1e},"
      f" deep = {eps_depth[-1]:.1e}")
print(f"variable eps: S(0)/B = {s_variable:.5f}")
print(f"continuum opacity ratio = {continuum_ratio:.1e}")
print(f"with continuum, eps=1e-04: S(0)/B = {s_continuum:.5f}")
print("done: every assertion held")
```

Printed output:

```
wavelength = 500 nm
temperature = 6000 K
A21 = 1.0e+08 s^-1
C21 = 1.0e+04 s^-1
statistical weights g1, g2 = 2, 4
h nu/kT = 4.7959
eps = 9.9164e-05
sqrt(eps) = 9.9581e-03
C21/(A21+C21) = 9.9990e-05
Planck function B = 2.6482e-08 W m^-2 Hz^-1 sr^-1
surface S, formula = 2.6371e-10 W m^-2 Hz^-1 sr^-1
surface S, transfer and rates = 2.6378e-10 W m^-2 Hz^-1 sr^-1
surface Jbar, formula = 2.6111e-10 W m^-2 Hz^-1 sr^-1
surface Jbar, transfer = 2.6118e-10 W m^-2 Hz^-1 sr^-1
surface n2/n1, formula = 1.6593e-04
surface n2/n1, transfer and rates = 1.6597e-04
Boltzmann n2/n1 = 1.6527e-02
surface ratio / Boltzmann ratio = 1.0040e-02
surface excitation temperature = 3062.2 K
infrared wavelength = 20 micrometre
infrared h nu/kT = 0.1199
infrared eps, same A21 and C21 = 1.1299e-05
Doppler kernel integral = 1.0000000
Jbar(0) for S=exp(-tau), kernel = 0.2389624
Jbar(0) for S=exp(-tau), rays = 0.2389624
coherent, eps=1e-02: S(0)/B = 0.100004, sqrt(eps) = 0.100000
coherent, eps=1e-04: S(0)/B = 0.010000, sqrt(eps) = 0.010000
Doppler, eps=1e-02: S(0)/B = 0.100014, sqrt(eps) = 0.100000
Doppler, eps=1e-04: S(0)/B = 0.010002, sqrt(eps) = 0.010000
Lorentz, eps=1e-02: S(0)/B = 0.100027, sqrt(eps) = 0.100000
Lorentz, eps=1e-04: S(0)/B = 0.010005, sqrt(eps) = 0.010000
coherent, eps=1e-04: tau where S=B/2 on this grid = 3.930e+01
Doppler, eps=1e-04: tau where S=B/2 on this grid = 9.179e+02
Lorentz, eps=1e-04: tau where S=B/2 on this grid = 5.150e+06
variable eps: surface = 1.0e-04, deep = 1.0e-02
variable eps: S(0)/B = 0.04394
continuum opacity ratio = 1.0e-04
with continuum, eps=1e-04: S(0)/B = 0.02361
done: every assertion held
```
